# Hairpin resonator with sheaths and a deposited film

A hairpin resonator is a U-shaped wire, shorted at its bend and open at its two tips. Its lowest resonance rises when plasma fills the space between the legs, and the rise gives the electron density. In a depositing methane plasma each leg carries a dielectric film, and an electron-free sheath surrounds the film. The derivation below includes both layers.

## Premises and notation

The legs are parallel, perfectly conducting wires of radius $a$ and length $\ell$, with a distance $w$ between their axes. Each leg is surrounded by concentric layers that are uniform along its length:

- a lossless film of relative permittivity $\kappa>1$, for $a<r<r_f$;
- a sheath without electrons, of relative permittivity 1, for $r_f<r<b$;
- beyond $r=b$, a uniform plasma of electron density $n$.

The remaining premises are these.

1. All media have permeability $\mu_0$. The neutral gas has relative permittivity 1.
2. The ions do not respond at the microwave frequency, and electron collisions and thermal motion are left out of the microwave response. No static magnetic field is applied.
3. The microwave signal is weak, so that it leaves $b$ and $n$ unchanged.
4. The spacing $w$ is small compared with $c/\omega$ and with $c/\omega_p$, where $c$ is the speed of light and $\omega_p$ is the plasma frequency defined below. The transverse electric field is then treated as quasi-static, and the inductance per length $L$ is given its vacuum value.
5. The sheaths are thin compared with the spacing, $b\ll w$, and the lowest order in $b/w$ is kept.
6. The bend is an ideal short and the tips are an ideal open end.

Fields vary as $e^{-i\omega t}$, and $f=\omega/2\pi$. Three resonance frequencies occur: $f_{\rm bare}$ for clean wires in vacuum, $f_0$ for the coated wires in vacuum, and $f$ for the coated wires in the plasma. The film is the same in the last two cases.

## Permittivity of the plasma

An electron of charge $-e$ and mass $m_e$ obeys $-i\omega m_e v=-eE$, so that

$$v=-\frac{ieE}{m_e\omega},\qquad J=-env=\frac{ine^2}{m_e\omega}E .$$

Adding the vacuum displacement current gives

$$J-i\omega\varepsilon_0E=-i\omega\varepsilon_0\left(1-\frac{ne^2}{\varepsilon_0m_e\omega^2}\right)E .$$

The bracket is the relative permittivity of the plasma:

$$\varepsilon_p=1-\frac{f_p^2}{f^2},\qquad f_p^2=\frac{\omega_p^2}{4\pi^2}=\frac{ne^2}{4\pi^2\varepsilon_0m_e}. \tag{1}$$

A density of 10¹⁰ cm$^{-3}$ corresponds to $f_p^2=$ 0.806 GHz$^2$.

## Quarter-wave condition

Let $z$ run from the short at $z=0$ to the tips at $z=\ell$. With $C(\omega)$ the capacitance per length, the voltage $V$ between the legs and the current $I$ obey

$$\frac{dV}{dz}=i\omega LI,\qquad \frac{dI}{dz}=i\omega CV .$$

Eliminating $I$ gives

$$\frac{d^2V}{dz^2}+k^2V=0,\qquad k^2=\omega^2LC .$$

The short requires $V(0)=0$, hence $V\propto\sin kz$. The open end requires $I(\ell)=0$, hence $dV/dz=0$ there and $\cos k\ell=0$. The smallest positive solution is $k\ell=\pi/2$, which means

$$f^2=\frac{1}{16\,\ell^2LC(\omega)}. \tag{2}$$

For clean wires in vacuum the line carries a TEM wave of speed $c$, so $LC_{\rm bare}=1/c^2$ and $f_{\rm bare}=c/4\ell$.

Since $L$ and $\ell$ are the same in all three cases, $f^2$ is proportional to $1/C$. The task is now to find $C$ for the layered wires.

## Capacitance of the layered line

Let the two legs carry charges $+\lambda$ and $-\lambda$ per length, and let their potentials be $+V/2$ and $-V/2$.

**The layers next to a wire.** Take polar coordinates $(r,\theta)$ about the positive wire, and let $\bar\Phi(r)$ be the average of the potential over a circle of radius $r$. The relative permittivity $\varepsilon(r)$ is constant on each circle with $r<b$. Gauss's law for the circle therefore reads

$$-2\pi r\,\varepsilon_0\varepsilon(r)\frac{d\bar\Phi}{dr}=\lambda .$$

Integration from $a$ to $b$ gives the voltage across the film and the sheath:

$$\frac V2-\bar\Phi(b)=\frac{\lambda}{2\pi\varepsilon_0}\,S,\qquad S=\frac1\kappa\ln\frac{r_f}{a}+\ln\frac b{r_f}. \tag{3}$$

The average removes any dependence on angle, so the other wire does not alter this step.

**The plasma.** Outside the two sheaths the potential satisfies Laplace's equation. At lowest order in $b/w$ it is the potential of two line charges on the wire axes,

$$\Phi=\frac{\lambda}{2\pi\varepsilon_0\varepsilon_p}\ln\frac{r_2}{r_1},$$

where $r_1$ and $r_2$ are the distances from the positive and the negative axis. Gauss's law fixes the coefficient. On the circle $r_1=b$ the average of $\ln r_1$ is $\ln b$. The function $\ln r_2$ is harmonic inside this circle, because the other axis lies outside it. By the mean value theorem its average equals its value at the centre, $\ln w$. Thus

$$\bar\Phi(b)=\frac{\lambda}{2\pi\varepsilon_0\varepsilon_p}\ln\frac wb. \tag{4}$$

**The order of the dropped terms.** Near one leg the other leg produces a field of magnitude $E=\lambda/(2\pi\varepsilon_0\varepsilon_pw)$, for $\varepsilon_p>0$. The layered leg responds with a dipole. Write the corresponding potential as $u(r)\cos\theta$, with $u=E(r+\Gamma b^2/r)$ outside the sheath; the overall sign of $E$ does not matter here. Inside, $u$ satisfies

$$\frac{d}{dr}\left(r\varepsilon\frac{du}{dr}\right)=\frac{\varepsilon u}{r},\qquad u(a)=0 .$$

Multiplication by $u$ and integration from $a$ to $b$ yield

$$\left[r\varepsilon u\frac{du}{dr}\right]_{r=b^-}=\int_a^b\left[r\varepsilon\left(\frac{du}{dr}\right)^2+\frac{\varepsilon u^2}{r}\right]dr>0 .$$

Hence $Y=(r\varepsilon\,u'/u)_{r=b^-}$ is positive. Continuity of the potential and of the normal displacement gives

$$\Gamma=\frac{\varepsilon_p-Y}{\varepsilon_p+Y},\qquad |\Gamma|<1 .$$

At the other leg, a distance $w$ away, the dipole potential has magnitude $|\Gamma|Eb^2/w$. Relative to the factor $\lambda/(2\pi\varepsilon_0\varepsilon_p)$ in (4) this is $|\Gamma|(b/w)^2$. The logarithm in (4) is thus corrected at order $(b/w)^2$. Higher multipoles, excited by the higher terms in the expansion of $\ln r_2$, enter with higher even powers of $b/w$. The condition $\varepsilon_p>0$ used here is established below for the resonance of interest.

Two metal cylinders of radius $b$ provide a check, with $\Gamma=-1$. Their known capacitance formula contains $\operatorname{arcosh}(w/2b)$ in place of $\ln(w/b)$, and

$$\operatorname{arcosh}\frac{w}{2b}=\ln\frac wb-\frac{b^2}{w^2}+\dots$$

**Result.** Adding (3) and (4), and doubling because the two legs are mirror images with opposite charge, gives

$$C=\frac{\lambda}{V}=\frac{\pi\varepsilon_0}{\Lambda},\qquad \Lambda=S+\frac{1}{\varepsilon_p}\ln\frac wb. \tag{5}$$

The film, the sheath and the plasma act as capacitors in series.

## Effective permittivity

For the coated wires in vacuum, $\varepsilon_p=1$ and the two vacuum logarithms join:

$$\Lambda_0=\frac1\kappa\ln\frac{r_f}{a}+\ln\frac w{r_f}. \tag{6}$$

Define the fraction of the vacuum voltage that lies across film and sheath,

$$\beta=\frac{S}{\Lambda_0},\qquad 1-\beta=\frac{\ln(w/b)}{\Lambda_0}. \tag{7}$$

Since $r_f<b<w$, this fraction satisfies $0<\beta<1$. Equations (2) and (5) then give

$$f=\frac{f_0}{\sqrt{\varepsilon_{\rm eff}}},\qquad \frac1{\varepsilon_{\rm eff}}=\frac{\Lambda}{\Lambda_0}=\beta+\frac{1-\beta}{\varepsilon_p}. \tag{8}$$

Without a film, $r_f=a$, and (8) becomes

$$\varepsilon_{\rm eff}=\frac{\ln(w/a)}{\ln(b/a)+\ln(w/b)/\varepsilon_p}. \tag{9}$$

If plasma touches clean wires, then $b=a$, $\beta=0$ and $\varepsilon_{\rm eff}=\varepsilon_p$. The resonance condition $f^2\varepsilon_p=f_0^2$ then reads $f^2=f_0^2+f_p^2$.

## Solving for the frequency and the density

The permittivity $\varepsilon_p$ in (8) depends on $f$ itself. Put $x=f^2$, so that $1/\varepsilon_p=x/(x-f_p^2)$. Multiplying (8) by $x-f_p^2$ gives

$$x(x-f_p^2)=f_0^2\left[\beta(x-f_p^2)+(1-\beta)x\right]=f_0^2\left(x-\beta f_p^2\right),$$

or

$$Q(x)=x^2-(f_0^2+f_p^2)x+\beta f_0^2f_p^2=0. \tag{10}$$

For $f_p>0$ the polynomial has the values

$$Q(f_0^2)=Q(f_p^2)=-(1-\beta)f_0^2f_p^2<0 .$$

Both $f_0^2$ and $f_p^2$ therefore lie between its two roots. The lower root is below $f_0^2$, so a resonance observed above $f_0$ belongs to the upper root,

$$f^2=\frac{f_0^2+f_p^2+\sqrt{(f_0^2+f_p^2)^2-4\beta f_0^2f_p^2}}{2}. \tag{11}$$

On this branch $f>f_p$, hence $\varepsilon_p>0$, as was required above.

To obtain the density from a reading, collect the terms of (10) that contain $f_p^2$:

$$f_p^2\,(f^2-\beta f_0^2)=f^2(f^2-f_0^2).$$

The factor $f^2-\beta f_0^2$ is positive for $f>f_0$. Division and (1) give the central result:

$$\boxed{\,n=\frac{4\pi^2\varepsilon_0m_e}{e^2}\;\frac{f^2-f_0^2}{1-\beta f_0^2/f^2}\,}. \tag{12}$$

The inversion is one-to-one for $f>f_0$. To see this, write

$$f_p^2=x\left[1-\frac{(1-\beta)f_0^2}{x-\beta f_0^2}\right].$$

For $x>f_0^2$ both factors are positive and increase with $x$.

Let $n_1$ denote the density that follows when the sheath and the film's part in $\beta$ are left out, but the coated vacuum frequency $f_0$ is used:

$$n_1=\frac{4\pi^2\varepsilon_0m_e}{e^2}(f^2-f_0^2),\qquad \frac{n}{n_1}=\frac{1}{1-\beta f_0^2/f^2}>1. \tag{13}$$

Leaving out $\beta$ thus underestimates the density. At fixed $\beta$ the correction factor tends to $1/(1-\beta)$ as $f\to f_0$, and it decreases towards 1 as $f/f_0$ grows. In the low-density limit (11) correspondingly gives $f^2-f_0^2\to(1-\beta)f_p^2$.

The dependence on the sheath radius follows from $d\beta=db/(b\Lambda_0)$ at fixed film and fixed readings:

$$\frac{d\ln n}{d\ln b}=\frac{1}{\Lambda_0}\,\frac{f_0^2/f^2}{1-\beta f_0^2/f^2}. \tag{14}$$

## Film thickness from the vacuum readings

Equation (2) also compares the coated with the clean wires in vacuum. Since $\Lambda_{\rm bare}=\ln(w/a)$,

$$\frac{f_0^2}{f_{\rm bare}^2}=\frac{\Lambda_0}{\ln(w/a)}=1-\left(1-\frac1\kappa\right)\frac{\ln(r_f/a)}{\ln(w/a)} .$$

The film lowers the vacuum resonance, because $\kappa>1$. Solving for the film radius gives

$$\ln\frac{r_f}{a}=\frac{1-f_0^2/f_{\rm bare}^2}{1-1/\kappa}\,\ln\frac wa. \tag{15}$$

If the clean-wire frequency is kept in the simple formula after a film has grown, $f^2-f_{\rm bare}^2$ replaces $f^2-f_0^2$. The inferred density is then too low by a further amount proportional to $f_{\rm bare}^2-f_0^2$.

## A closure for the sheath radius

Equation (12) needs $b$. A uniform-ion sheath supplies it under four further premises: the positive ions are singly charged and keep the density $n$ throughout the sheath; negative ions and charged particles of dust are absent; the static electric field vanishes at $r=b$; and the static voltage $V_s$ between the plasma and the film surface is known.

Gauss's law in the sheath reads

$$\frac1r\frac{d(rE_s)}{dr}=\frac{en}{\varepsilon_0},\qquad E_s(b)=0,$$

with the solution

$$E_s(r)=-\frac{en}{2\varepsilon_0}\,\frac{b^2-r^2}{r}.$$

The field points towards the wire. The voltage is

$$V_s=-\int_{r_f}^{b}E_s\,dr=\frac{en}{2\varepsilon_0}\left[b^2\ln\frac b{r_f}-\frac{b^2-r_f^2}{2}\right]. \tag{16}$$

The density in (16) depends on $b$ through (12), so the two equations are solved together. With $y=b/r_f$, and with $n_1$ from (13), they combine to

$$G(y)=P\left[1-\beta(y)\frac{f_0^2}{f^2}\right], \tag{17}$$

where

$$G(y)=y^2\ln y-\frac{y^2-1}{2},\qquad P=\frac{2\varepsilon_0V_s}{en_1r_f^2},\qquad \beta(y)=\frac{\kappa^{-1}\ln(r_f/a)+\ln y}{\Lambda_0}.$$

The left side starts from zero at $y=1$ and increases, since $G'(y)=2y\ln y>0$ for $y>1$. The right side is positive at $y=1$ and decreases with $y$. There is therefore one solution with $r_f<b<w$, provided that $G$ exceeds the right side at $y=w/r_f$.

A larger $V_s$ raises $P$ and moves the crossing to larger $y$. It thereby increases $\beta$ and, for the same readings, the inferred density.

## Illustration: a coated probe in a methane plasma

Consider a model hairpin in a depositing methane plasma. The wire radius is $a=$ 0.060 mm and the spacing is $w=$ 3.0 mm, both assumed. The hydrocarbon film has an assumed relative permittivity $\kappa=$ 2.5, and the static sheath voltage is assumed to be $V_s=$ 10 V. The given, made-up readings are

- clean wires in vacuum: $f_{\rm bare}=$ 2.500 GHz;
- coated wires in vacuum: $f_0=$ 2.485 GHz;
- coated wires in the plasma: $f=$ 2.800 GHz.

**Film.** Equation (15) gives $r_f=$ 0.0649 mm, which is a film thickness of 4870 nm. Equation (6) gives $\Lambda_0=$ 3.87.

**Density without the layer correction.** Equation (13) gives $n_1=$ 2.07 × 10¹⁰ cm$^{-3}$. With the outdated clean-wire frequency in place of $f_0$, the simple formula would give 1.97 × 10¹⁰ cm$^{-3}$.

**Sheath.** The parameter in (17) is $P=$ 12.7. The solution is $y=$ 3.47, or $b=$ 0.225 mm. The voltage fraction across film and sheath is $\beta=$ 0.330.

**Corrected density.** Equation (12) now yields

$n=$ 2.79 × 10¹⁰ cm$^{-3}$,

which is 1.35 times $n_1$. The corresponding plasma frequency is $f_p=$ 1.50 GHz, and the plasma permittivity at the resonance is $\varepsilon_p=$ 0.713.

**Dependence on the assumed voltage.** Halving and doubling $V_s$ with unchanged readings gives the following model values.

| $V_s$ (V) | $b$ (mm) | $n$ (cm$^{-3}$) |
|---|---|---|
| 5.00 | 0.185 | 2.65 × 10¹⁰ |
| 10 | 0.225 | 2.79 × 10¹⁰ |
| 20.0 | 0.277 | 2.96 × 10¹⁰ |

At the middle row, (14) gives $d\ln n/d\ln b=$ 0.275. A small relative change of the sheath radius therefore causes a smaller relative change of the density.

**Premises in this case.** The expansion parameter of the capacitance is $(b/w)^2=$ 0.0056. The ratios that premise 4 requires to be small are $\omega w/c=$ 0.18 and $\omega_pw/c=$ 0.094. Within the stated model, the three frequency readings thus determine the film thickness, the sheath radius and an electron density of 2.79 × 10¹⁰ cm$^{-3}$.